# Zero net charge and inverse-cube tail induced in a gapped polarizable sheet: a program that tests the result

```python
# Result under test: a point charge Q = +1 e at distance d from an infinite
# gapped sheet (in-plane polarizability alpha) between half-spaces eps1, eps2
# induces a sheet density sigma(r) of zero total charge, with the far tail
# sigma -> Q*lam/(2 pi r^3), lam = 2 pi alpha/kappa, kappa = (eps1+eps2)/2.
# Gaussian electrostatics: charge in e, length in nm, potential in e/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, j0, struve, y0

# Rough typical values: MoS2 monolayer on oxide, open above
r0, eps1, eps2, d = 4.0, 4.0, 1.0, 1.0
gate_depth, thickness = 300.0, 0.6
gap, mass, flavours, temperature = 2.0, 0.5, 4, 300.0
alpha = r0 / (2 * np.pi)
kappa = (eps1 + eps2) / 2
lam = r0 / kappa
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18         # eV nm^2
kT = const.k * temperature / const.e                         # eV


def panels(edges, order):
    """Composite Gauss-Legendre nodes and weights."""
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.asarray(edges, float)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


t, wt = panels([0, 0.25, 0.5, 1, 2, 4, 8, 16, 32, 60], 20)
wt = wt * np.exp(-t)


def cloud(r, depth=d):
    """Same-sign part of the density: a line of image charges."""
    a = depth + lam * t
    return np.sum(wt * a / (r * r + a * a)**1.5) / (2 * np.pi)


def sigma(r):
    return cloud(r) - d / (2 * np.pi * (r * r + d * d)**1.5)


def enclosed(R):
    a = d + lam * t
    return d / np.hypot(R, d) - np.sum(wt * a / np.hypot(R, a))


def potential(r):
    return np.sum(wt / np.hypot(r, d + lam * t)) / kappa


def solve_boundary(q, depth_gate, response):
    """Induced charge at wavevector q from the matching conditions alone."""
    down, up = np.exp(-q * d), np.exp(q * d)
    slope = 1 / np.tanh(q * (depth_gate - d))
    m = np.array([
        [1, -down, -up, 0],
        [eps1 * q * slope, -eps1 * q * down, eps1 * q * up, 0],
        [0, 1, 1, -1],
        [0, eps1 * q, -eps1 * q, eps2 * q + 4 * np.pi * response]])
    return -response * np.linalg.solve(m, [0, 4 * np.pi, 0, 0])[3]


def sigma_q_gated(q, D):
    """Derived induced charge with a metal gate at depth D below the sheet."""
    source = ((np.exp(-q * d) - np.exp(-q * (2 * D - d)))
              / (1 - np.exp(-2 * q * D)))
    stiffness = q * (eps1 / np.tanh(q * D) + eps2)
    return (-alpha * q**2 * 4 * np.pi * source
            / (stiffness + 4 * np.pi * alpha * q**2))


# Fourier-space result against the boundary-value problem
for q in (0.01, 0.3, 2.0):
    formula = -lam * q * np.exp(-q * d) / (1 + lam * q)
    assert np.isclose(solve_boundary(q, np.inf, alpha * q*q), formula,
                      rtol=1e-9)
    assert np.isclose(solve_boundary(q, 20.0, alpha * q*q),
                      sigma_q_gated(q, 20.0), rtol=1e-9)

# Real-space result against numerical inverse Hankel transform
qn, wq = panels(np.linspace(0, 40, 2001), 16)


def hankel(r, values):
    return np.sum(wq * qn * j0(qn * r) * values) / (2 * np.pi)


direct_q = -lam * qn * np.exp(-qn * d) / (1 + lam * qn)
for r in (0.5, 5.0, 30.0):
    assert abs(hankel(r, direct_q) - sigma(r)) < 1e-10


# Self-consistency in real space: Coulomb integral, then planar Laplacian
def coulomb_potential(r):
    def ring(s, u):
        p = (u * u / (r + s))**2
        return sigma(s) * s * 4 * ellipkm1(p) / (r + s) * 2 * u
    opts = dict(epsabs=1e-12, epsrel=1e-10, limit=200)
    inner = quad(lambda u: ring(r - u * u, u), 0, np.sqrt(r), **opts)[0]
    outer = quad(lambda u: ring(r + u * u, u), 0, np.inf, **opts)[0]
    return (1 / np.hypot(r, d) + inner + outer) / kappa


for r, h in ((1.0, 0.05), (12.0, 0.3)):
    f = [coulomb_potential(r + j * h) for j in (-2, -1, 0, 1, 2)]
    assert np.isclose(f[2], potential(r), rtol=1e-7)
    first = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * h)
    second = (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12 * h * h)
    assert np.isclose(alpha * (second + first / r), sigma(r), rtol=2e-3)

# Neutrality, enclosed charge, tail, bounds and the single sign change
for R in (3.0, 20.0):
    charge = quad(lambda r: 2 * np.pi * r * sigma(r), 0, R,
                  epsabs=1e-11)[0]
    assert abs(charge - enclosed(R)) < 1e-8
total = quad(lambda r: 2 * np.pi * r * sigma(r), 0, 10)[0]
total += quad(lambda r: 2 * np.pi * r * sigma(r), 10, np.inf)[0]
assert abs(total) < 1e-6
assert np.isclose(enclosed(1e4), -lam / 1e4, rtol=1e-4)


def tail(r):
    return lam / (2 * np.pi * r**3)


correction = -9 * (d * d / 2 + d * lam + lam**2)
assert np.isclose((sigma(200.) / tail(200.) - 1) * 200.**2, correction,
                  rtol=0.01)
grid = np.logspace(-2, 4, 500)
dens = np.array([sigma(r) for r in grid])
a3 = d**3 + 3 * d**2 * lam + 6 * d * lam**2 + 6 * lam**3
scaled = 2 * np.pi * grid**3 * dens
assert np.all(scaled >= lam - 1.5 * a3 / grid**2 - 1e-11)
assert np.all(scaled <= lam + 1.5 * d**3 / grid**2 + 1e-11)
assert np.count_nonzero(np.diff(np.sign(dens))) == 1 and dens[0] < 0
assert all(enclosed(r) < 0 for r in grid)
crossing = brentq(sigma, 0.1, 100)


# Charge in the sheet plane: positive cloud of unit total beside the delta
def struve_cloud(r):
    x = r / lam
    return (1 / x - np.pi / 2 * (struve(0, x) - y0(x))) / (2*np.pi*lam**2)


assert np.isclose(struve_cloud(4.0), cloud(4.0, 0.0), rtol=1e-8)
R = 40 * lam
in_cloud = quad(lambda r: 2*np.pi*r*struve_cloud(r), 0, R, limit=200)[0]
assert abs(in_cloud + lam / R - 1) < 2e-4


# Static interband density response of one Dirac flavour (hbar v = 1)
def band_response(q, half_gap):
    top = np.log(4e4 * max(q, half_gap) / q)
    mu, wmu = panels(np.linspace(0, top, 11), 20)
    nu = (np.arange(64) + 0.5) * 2 * np.pi / 64
    k1 = q / 2 * (np.cosh(mu)[:, None] + np.cos(nu))
    k2 = q / 2 * (np.cosh(mu)[:, None] - np.cos(nu))
    e1, e2 = np.hypot(k1, half_gap), np.hypot(k2, half_gap)
    dot = (k1**2 + k2**2 - q * q) / 2
    overlap = (1 - (half_gap**2 + dot) / (e1 * e2)) / 2
    f = k1 * k2 * 2 * overlap / (e1 + e2)
    return np.sum(wmu[:, None] * f) * (2 * np.pi / 64) / (4 * np.pi**2)


gapless = band_response(1.0, 0.0)
assert np.isclose(gapless, 1 / 16, rtol=1e-3)
assert np.isclose(band_response(0.05, 1.0), 0.05**2 / (12 * np.pi),
                  rtol=2e-3)
hv_gapless = const.hbar * 1e6 / const.e * 1e9                # eV nm
beta = 2 * np.pi * flavours * gapless * coulomb / hv_gapless
gapless_total = -beta / (kappa + beta)

# Free carriers, no gate: total becomes -Q. The long-wave n/kT response gives
# a nominal screening length. At n_high it is far below the carrier spacing
# and the thermal wavelength, so it is not a literal screening length there.
n_low, n_high = 1e10, 1e12                                   # cm^-2


def screening_length(n):
    return kappa * kT / (2 * np.pi * coulomb * n * 1e-14)


free = n_low * 1e-14 * coulomb / kT
q = 1e-6
carrier_total = solve_boundary(q, np.inf, alpha * q * q + free)
assert abs(carrier_total + 1) < 1e-3
q = 1 / screening_length(n_low)
assert np.isclose(solve_boundary(q, np.inf, free) * np.exp(q * d), -0.5)
n_thermal = (flavours * mass * kT / (2 * np.pi * hbar2_m)
             * np.exp(-gap / (2 * kT)) * 1e14)

# Size of some other neglected effects. The largest at q = 1/d is not computed:
# the oxide surface lies about 0.3 nm below the sheet's mid-plane, which lowers
# the induced charge at that q by 29 percent.
gated_q = sigma_q_gated(qn, gate_depth)
gate_ratio = {r: hankel(r, gated_q) / sigma(r) for r in (30., 100., 300.)}
form = quad(lambda u: 2 * (1 - u) * np.exp(-thickness / d * u), 0, 1)[0]
thick_change = (1 + lam / d) / (1 + lam / d * form) - 1
half_gap = gap / 2
hv = np.sqrt(half_gap * hbar2_m / mass)
qd = hv / (d * half_gap)
nonlocal_change = band_response(qd, 1.0) / (qd**2 / (12 * np.pi)) - 1
rs = np.linspace(0.05, 5, 400)
a = d + lam * t
field = max(np.sum(wt * r / (r*r + a*a)**1.5) for r in rs)
field *= coulomb / kappa                                     # V/nm
nonlinear = (field * hv / half_gap**2)**2
bending = coulomb * potential(0.0)
assert bending < gap

print("INPUTS (rough typical values, MoS2 monolayer on oxide)")
print(f"2 pi alpha = {r0:.1f} nm; alpha = {alpha:.4f} nm")
print(f"eps1 = {eps1:.1f}, eps2 = {eps2:.1f}, kappa = {kappa:.2f}")
print(f"trap distance d = {d:.1f} nm, charge +1 e")
print(f"gap = {gap:.1f} eV, band mass = {mass:.1f} m_e")
print(f"spin-valley flavours = {flavours}")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"e^2 (Gaussian) = {coulomb:.5f} eV nm")
print("MAIN RESULTS")
print(f"lambda = {lam:.3f} nm = {10*lam:.2f} angstrom")
print(f"tail coefficient = {lam/(2*np.pi):.4f} e nm"
      f" = {10*lam/(2*np.pi):.3f} e angstrom")
print(f"sign-change radius = {crossing:.3f} nm"
      f" = {10*crossing:.2f} angstrom")
print(f"charge inside that radius = {enclosed(crossing):.4f} e")
print(f"charge outside that radius = {-enclosed(crossing):.4f} e")
print(f"integrated total, absolute value = {abs(total):.1e} e")
print(f"next-term coefficient = {correction:.2f} nm^2")
for r in (0., 1., 10., 30., 100.):
    print(f"density at {r:.0f} nm = {sigma(r):.4e} e/nm^2")
for r in (10., 30., 100.):
    print(f"density / tail law at {r:.0f} nm = {sigma(r)/tail(r):.4f}")
for r in (10., 100.):
    print(f"charge within {r:.0f} nm = {enclosed(r):.5f} e")
print("CONDITIONS AND SOME NEGLECTED EFFECTS")
print(f"gapless sheet: hbar v = {hv_gapless:.4f} eV nm (v = 1e6 m/s)")
print(f"gapless sheet at zero temperature, total induced = {gapless_total:.3f} e")
print(f"sheet with free carriers, total = {carrier_total:.4f} e")
print(f"thermal carriers = {n_thermal:.1e} cm^-2")
for n in (n_low, n_high):
    print(f"nominal long-wave screening length at {n:.0e} cm^-2 ="
          f" {screening_length(n):.2f} nm")
print(f"gate depth = {gate_depth:.0f} nm")
for r, ratio in gate_ratio.items():
    print(f"gated / ungated density at {r:.0f} nm = {ratio:.4f}")
print(f"sheet thickness = {thickness:.1f} nm")
print(f"thickness effect at q = 1/d: {100*thick_change:.1f} percent")
print(f"two-band hbar v = {hv:.4f} eV nm")
print(f"nonlocal change at q = 1/d, two-band part of alpha only: {100*nonlocal_change:.2f} percent")
print(f"largest in-plane field = {10*field:.3f} MV/cm")
print(f"nonlinear response, order of = {100*nonlinear:.2f} percent")
print(f"band bending at trap = {bending:.4f} eV")
print(f"band bending / gap = {bending/gap:.3f}")
print(f"band bending / kT = {bending/kT:.1f}")
print("all good")
```

Printed output:

```
INPUTS (rough typical values, MoS2 monolayer on oxide)
2 pi alpha = 4.0 nm; alpha = 0.6366 nm
eps1 = 4.0, eps2 = 1.0, kappa = 2.50
trap distance d = 1.0 nm, charge +1 e
gap = 2.0 eV, band mass = 0.5 m_e
spin-valley flavours = 4
temperature = 300 K, kT = 0.02585 eV
e^2 (Gaussian) = 1.43996 eV nm
MAIN RESULTS
lambda = 1.600 nm = 16.00 angstrom
tail coefficient = 0.2546 e nm = 2.546 e angstrom
sign-change radius = 2.492 nm = 24.92 angstrom
charge inside that radius = -0.2780 e
charge outside that radius = 0.2780 e
integrated total, absolute value = 2.8e-15 e
next-term coefficient = -41.94 nm^2
density at 0 nm = -1.0989e-01 e/nm^2
density at 1 nm = -2.8536e-02 e/nm^2
density at 10 nm = 1.8382e-04 e/nm^2
density at 30 nm = 9.0203e-06 e/nm^2
density at 100 nm = 2.5359e-07 e/nm^2
density / tail law at 10 nm = 0.7219
density / tail law at 30 nm = 0.9564
density / tail law at 100 nm = 0.9958
charge within 10 nm = -0.14288 e
charge within 100 nm = -0.01598 e
CONDITIONS AND SOME NEGLECTED EFFECTS
gapless sheet: hbar v = 0.6582 eV nm (v = 1e6 m/s)
gapless sheet at zero temperature, total induced = -0.579 e
sheet with free carriers, total = -0.9999 e
thermal carriers = 1.7e-04 cm^-2
nominal long-wave screening length at 1e+10 cm^-2 = 71.43 nm
nominal long-wave screening length at 1e+12 cm^-2 = 0.71 nm
gate depth = 300 nm
gated / ungated density at 30 nm = 1.0004
gated / ungated density at 100 nm = 1.0126
gated / ungated density at 300 nm = 1.1780
sheet thickness = 0.6 nm
thickness effect at q = 1/d: 11.9 percent
two-band hbar v = 0.3904 eV nm
nonlocal change at q = 1/d, two-band part of alpha only: -1.50 percent
largest in-plane field = 0.643 MV/cm
nonlinear response, order of = 0.06 percent
band bending at trap = 0.2907 eV
band bending / gap = 0.145
band bending / kT = 11.2
all good
```
